**Relaxation by screened charged line dislocations: formula, partial waves and an InAs example**

The program tests \(1/\tau=Nme^2\lambda^2L^4/(\hbar^3\varepsilon^2)\,(1+4k^2L^2)^{-3/2}\). Here \(N\) is the number of lines per area, \(\lambda\) the charge per length, \(L\) the screening length, \(k\) the wavevector perpendicular to the lines, \(m\) the mass at the carrier's energy and \(\varepsilon\) the permittivity. It asserts the line potential and its transform, the independence of randomly placed lines, the collision operator's action on \(\cos\varphi\), and the classical small-angle limit. Partial-wave cross sections at weak charge, averaged over both signs, agree with the formula within \(2.7\times10^{-4}\) and give an exponent of 1.4999. For the InAs example the Born mobility across the lines is \(1.18\times10^5\) cm²/Vs, while partial waves with linear screening and the mass held at its Fermi-level value give \(1.00\times10^5\) for repulsive and \(1.87\times10^5\) for attractive lines. Most of this asymmetry comes from the fixed mass: with the local wavevector taken from the two-band relation, gradient terms omitted, the values are \(1.32\times10^5\) and \(1.41\times10^5\). At ten times the line charge, the partial-wave rate for a repulsive line is 0.12 of the Born rate. The output also sizes nonlinear and Lindhard screening, Bloch overlap, temperature, strain and random charge placement. Ionized donors scatter more strongly than the lines at the Fermi wavevector, where the Born line-charge rate is 6.5% of theirs.

## Verification by program

```python
"""Momentum relaxation by screened charged line dislocations in bulk.

Result under test, for a carrier with wavevector k perpendicular to the lines:
  1/tau = N m e^2 lam^2 L^4 / (hbar^3 eps^2) * (1 + 4 k^2 L^2)^(-3/2)
N: lines per area, lam: charge per length, L: screening length,
m: mass (hbar k / v at the carrier energy), eps: static permittivity.
The line potential energy is V0*K0(r/L), with V0 = e*lam/(2*pi*eps).
Partial waves give the cross section without the Born approximation.
Example: rough typical values for a heavily dislocated n-type InAs layer.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp, trapezoid
from scipy.optimize import brentq
from scipy.special import j0, j1, jv, k0, k1, yv

pi = np.pi


def log_grid(step=0.002):
    """Radii in units of L, evenly spaced in the logarithm."""
    return np.exp(np.arange(np.log(1e-4), np.log(18.0), step))


def wave_cross_section(kL, U, r, m_max=40):
    """Transport cross section / L from 2D phase shifts.

    kL: one value per case; U[case, radius] = 2 m V L^2 / hbar^2.
    Numerov integration in ln r of psi'' = (j^2 + r^2 (U - k^2)) psi.
    """
    kL = np.asarray(kL, float)
    h = np.log(r[1] / r[0])
    j = np.arange(m_max + 1)
    radial = (r**2 * (U - kL[:, None]**2)).T
    j2 = (j**2)[None, :].astype(float)
    g = j2 + radial[0][:, None]
    psi = np.ones((len(kL), len(j)))
    w_old = (1 - h*h*g/12) * psi
    g = j2 + radial[1][:, None]
    psi = psi * np.exp(j*h)[None, :]
    w = (1 - h*h*g/12) * psi
    i_match = len(r) - 16
    for i in range(2, len(r)):
        w_new = 2*w - w_old + h*h*g*psi
        g = j2 + radial[i][:, None]
        psi = w_new / (1 - h*h*g/12)
        w_old, w = w, w_new
        if i == i_match:
            psi_a = psi.copy()
    size = np.maximum(abs(psi_a), abs(psi))
    pa, pb = psi_a/size, psi/size
    xa, xb = kL[:, None]*r[i_match], kL[:, None]*r[-1]
    top = pa*jv(j, xb) - pb*jv(j, xa)
    bottom = pa*yv(j, xb) - pb*yv(j, xa)
    delta = np.arctan(top/bottom)
    return 4/kL * np.sum(np.sin(np.diff(delta, axis=1))**2, axis=1)


def born_cross_section(kL, U0):
    """Derived formula: transport cross section / L."""
    return pi**2 * U0**2 / kL * (1 + 4*kL**2)**-1.5


# ---------- tests of the separate steps (lengths in units of L) ----------
for r_test in (0.3, 1.0, 2.5):
    line_sum = 2*quad(lambda z: np.exp(-np.hypot(r_test, z))
                      / np.hypot(r_test, z), 0, 40, limit=200)[0]
    assert abs(line_sum/(2*k0(r_test)) - 1) < 1e-6
for q in (0.2, 1.0, 3.0):
    transform = 2*pi*quad(lambda x: x*k0(x)*j0(q*x), 0, 40, limit=400)[0]
    assert abs(transform*(1 + q*q)/(2*pi) - 1) < 1e-6

# Randomly placed lines: mean |sum exp(iqR)|^2 per line is one.
rng = np.random.default_rng(4)
phases = 2*pi*3*rng.random((5000, 100))
structure = np.mean(abs(np.exp(1j*phases).sum(axis=1))**2)/100
assert abs(structure - 1) < 0.07  # statistical error is about 0.014

# Collision operator on a ring of directions, acting on cos(phi).
phi = 2*pi*np.arange(600)/600
for kL_test in (0.2, 1.0, 3.0):
    turn = phi[:, None] - phi[None, :]
    W = (1 + 4*kL_test**2*np.sin(turn/2)**2)**-2 * 2*pi/600
    change = W @ np.cos(phi) - W.sum(axis=1)*np.cos(phi)
    expected = -2*pi*(1 + 4*kL_test**2)**-1.5*np.cos(phi)
    assert np.max(abs(change - expected)) < 1e-8

# Partial waves at weak charge; the mean over both signs removes odd orders.
r = log_grid()
k_weak = np.array([0.3, 0.6, 1.2, 2.4, 4.0])
U_weak = 0.02*k_weak**2
sigma_weak = sum(wave_cross_section(k_weak, s*U_weak[:, None]*k0(r), r)
                 for s in (1, -1))/2
weak_ratio = sigma_weak/born_cross_section(k_weak, U_weak)
assert np.max(abs(weak_ratio - 1)) < 5e-3
tau_weak = U_weak**2/(k_weak*sigma_weak)
exponent = np.polyfit(np.log(1 + 4*k_weak**2), np.log(tau_weak), 1)[0]
assert abs(exponent - 1.5) < 0.01


# Classical small-angle deflection against the formula at large kL.
def deflection(b):
    """Deflection angle divided by V0/E."""
    return quad(lambda x: b*k1(np.hypot(x, b))/np.hypot(x, b),
                0, 40, limit=300, points=[b, 5*b])[0]


b_nodes, b_weights = np.polynomial.legendre.leggauss(40)
b_nodes, b_weights = 6*(b_nodes + 1), 6*b_weights
classical = sum(w*deflection(b)**2 for b, w in zip(b_nodes, b_weights))
assert abs(classical/born_cross_section(50.0, 50.0**2) - 1) < 2e-3

# ---------- worked example: inputs (nm, eV) ----------
n_cm3, N_cm2, T = 2e18, 1e10, 300.0
m_edge, gap, eps_r = 0.023, 0.35, 15.0
spacing = 2.5
a_c, burgers, poisson = 5.0, 0.43, 0.35

hb2_me = sc.hbar**2/sc.m_e/sc.e*1e18         # hbar^2/m_e, eV nm^2
e2_eps = sc.e/(sc.epsilon_0*eps_r)*1e9       # e^2/eps, eV nm
n = n_cm3*1e-21
kF = (3*pi**2*n)**(1/3)


def two_band(k):
    """Upper band energy and its s-like and p-like weights."""
    pk = np.sqrt(gap*hb2_me*k*k/(2*m_edge))
    energy, vec = np.linalg.eigh(np.array([[0, pk], [pk, -gap]]))
    return energy[1], vec[0, 1]**2, vec[1, 1]**2


E_fermi, s_weight, p_weight = two_band(kF)
dk = 1e-4
slope_E = (two_band(kF + dk)[0] - two_band(kF - dk)[0])/(2*dk)
m_F = hb2_me*kF/slope_E
gamma = hb2_me*kF**2/(2*m_edge)
assert abs(m_F/(m_edge*np.sqrt(1 + 4*gamma/gap)) - 1) < 1e-5

E_kin = hb2_me*kF**2/(2*m_F)                 # hbar^2 kF^2 / (2 m_F)
dos = m_F*kF/(pi**2*hb2_me)
L = 1/np.sqrt(e2_eps*dos)
V0 = e2_eps/(2*pi*spacing)
kFL = kF*L
U0 = V0/E_kin*kFL**2
m_SI, eps_SI = m_F*sc.m_e, eps_r*sc.epsilon_0
N_SI, lam_SI = N_cm2*1e4, sc.e/(spacing*1e-9)


def rate(k):
    """Derived relaxation rate in 1/s, k in 1/nm."""
    front = N_SI*m_SI*(sc.e*lam_SI)**2*(L*1e-9)**4/(sc.hbar**3*eps_SI**2)
    return front*(1 + 4*k*k*L*L)**-1.5


# SI prefactor against N v sigma from partial waves at 2 percent charge.
v_F = sc.hbar*kF*1e9/m_SI
small = np.array([0.02, -0.02])
sig_small = wave_cross_section([kFL, kFL], small[:, None]*U0*k0(r), r).mean()
assert abs(N_SI*v_F*sig_small*L*1e-9/(0.02**2*rate(kF)) - 1) < 5e-3

# Mobility across the lines: average over the Fermi sphere, u = cos(alpha).
u, wu = np.polynomial.legendre.leggauss(12)
u, wu = (u + 1)/2, wu/2
sin2 = 1 - u*u
k_perp = kF*np.sqrt(sin2)


def mobility(tau):
    """Mobility in cm^2/Vs from tau (s) at the angular nodes."""
    return sc.e/m_SI*np.sum(1.5*wu*sin2*tau)*1e4


mu_born = mobility(1/rate(k_perp))
# Same average by a plain integral over the polar angle.
tau_polar = 0.75*quad(lambda a: np.sin(a)**3/rate(kF*np.sin(a)), 0, pi)[0]
assert abs(mu_born/(sc.e/m_SI*tau_polar*1e4) - 1) < 1e-4


def mobility_waves(U_radial, grid):
    U = np.tile(U_radial, (len(u), 1))
    sigma = wave_cross_section(k_perp*L, U, grid)*L*1e-9
    velocity = sc.hbar*k_perp*1e9/m_SI
    return mobility(1/(N_SI*velocity*sigma))


mu_rep = mobility_waves(U0*k0(r), r)
mu_att = mobility_waves(-U0*k0(r), r)
r_coarse = log_grid(0.003)
mu_coarse = mobility_waves(U0*k0(r_coarse), r_coarse)
wave_shift = abs(mu_coarse/mu_rep - 1)
assert wave_shift < 2e-3


# ---------- effects that the model neglects ----------
def nonlinear_potential(strength, grid):
    """V/E_kin with the nonlinear Thomas-Fermi density of a parabolic band."""
    x_end = np.log(12.0)
    x = np.linspace(np.log(1e-4), x_end, 600)
    log_slope = -12*k1(12.0)/k0(12.0)

    def equations(x, y):
        density = np.maximum(1 - y[0], 0)**1.5
        return np.vstack([y[1], np.exp(2*x)*(2/3)*(1 - density)])

    def ends(ya, yb):
        return np.array([ya[1] + strength, yb[1] - log_slope*yb[0]])

    R = np.exp(x)
    guess = strength*np.vstack([k0(R), -R*k1(R)])
    sol = solve_bvp(equations, ends, x, guess, tol=1e-6, max_nodes=40000)
    assert sol.success
    inside = sol.sol(np.minimum(np.log(grid), x_end))[0]
    tail = np.where(grid > 12, k0(grid)/k0(12.0), 1.0)
    return inside*tail


r_check = np.array([0.1, 0.5, 1.0, 2.0])
linear_check = nonlinear_potential(1e-3, r_check)/(1e-3*k0(r_check))
assert np.max(abs(linear_check - 1)) < 0.01
mu_nl_rep = mobility_waves(kFL**2*nonlinear_potential(V0/E_kin, r), r)
mu_nl_att = mobility_waves(kFL**2*nonlinear_potential(-V0/E_kin, r), r)

strong_sigma = wave_cross_section([kFL], 10*U0*k0(r)[None, :], r)[0]
strong_ratio = strong_sigma/born_cross_section(kFL, 10*U0)
assert strong_ratio < 0.5


def angular(weight):
    """Transport integral over angle at k = kF, with a modified |V|^2."""
    def integrand(t):
        q = 2*kF*np.sin(t/2)
        return weight(q, t)*(1 - np.cos(t))
    return quad(integrand, 0, pi, limit=300)[0]


def lindhard(q):
    x = min(max(q/(2*kF), 1e-6), 1 - 1e-12)
    return 0.5 + (1 - x*x)/(4*x)*np.log((1 + x)/(1 - x))


plain = angular(lambda q, t: (q*q + L**-2)**-2)
lindhard_ratio = angular(lambda q, t: (q*q + lindhard(q)/L**2)**-2)/plain
overlap_ratio = angular(lambda q, t: (s_weight + p_weight*np.cos(t))**2
                        * (q*q + L**-2)**-2)/plain
# Dilatation of an edge dislocation varies as sin(phi)/r; its transform
# needs the integral of J1, here with a soft Gaussian cutoff.
x_long = np.linspace(0, 1500, 150001)
bessel_area = trapezoid(j1(x_long)*np.exp(-(0.005*x_long)**2), x_long)
assert abs(bessel_area - 1) < 1e-3
strain = a_c*burgers*(1 - 2*poisson)/(1 - poisson)
strain_ratio = angular(lambda q, t: (strain*q)**2/2*(q*q + L**-2)**-2) \
    / ((e2_eps/spacing)**2*plain)


def mean_tau(beta):
    beta = np.atleast_1d(beta)[:, None]
    return np.sum(1.5*wu*sin2*(1 + beta*sin2)**1.5, axis=1)


def thermal_ratio(t):
    """Mean tau at kT = t*E_kin over its zero-temperature value."""
    eps = np.linspace(1e-6, 8, 16001)

    def window(mu):
        arg = np.clip((eps - mu)/(2*t), -300, 300)
        return 1/(4*t*np.cosh(arg)**2)
    mu = brentq(lambda m: trapezoid(eps**1.5*window(m), eps) - 1, -1, 1.5)
    f = window(mu)
    screen = trapezoid(np.sqrt(eps)*f, eps)  # L(0)^2 / L(T)^2
    tau = mean_tau(4*kFL**2*eps/screen)*screen**2
    value = trapezoid(eps**1.5*f*tau, eps)/mean_tau(4*kFL**2)[0]
    return value, 1/np.sqrt(screen)


assert abs(thermal_ratio(0.005)[0] - 1) < 0.01
kT = sc.k*T/sc.e
temp_ratio, L_ratio = thermal_ratio(kT/E_kin)

# Ionized donors, one per electron, with the same screening.
donor_integral = quad(lambda c: (1 - c)*(e2_eps/(2*kF**2*(1 - c)
                                                 + L**-2))**2, -1, 1)[0]
hbar_eVs = sc.hbar/sc.e
donor_rate = n*m_F*kF/(2*pi*hb2_me*hbar_eVs)*donor_integral
mu_donor = sc.e/(m_SI*donor_rate)*1e4
line_charges = N_cm2/(spacing*1e-7)
random_ratio = line_charges/n_cm3*donor_rate/rate(kF)

# ---------- printed numbers ----------
print(f"Exponent of tau from partial waves: {exponent:.4f}")
print(f"Largest weak-charge deviation from formula: "
      f"{np.max(abs(weak_ratio - 1)):.1e}")
print(f"Classical cross section/(L (V0/E)^2): {classical:.4f}")
print(f"Electron density: {n_cm3:.1e} cm^-3")
print(f"Dislocation density: {N_cm2:.1e} cm^-2")
print(f"Charge spacing on line: {spacing:.2f} nm")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Band-edge mass: {m_edge:.3f} m_e; gap: {gap:.2f} eV")
print(f"Fermi wavevector: {kF:.4f} nm^-1")
print(f"Fermi energy above band edge: {E_fermi:.4f} eV")
print(f"Mass at Fermi level: {m_F:.4f} m_e")
print(f"hbar^2 kF^2/(2 m_F): {E_kin:.4f} eV")
print(f"Fermi velocity: {v_F:.3e} m/s")
print(f"Screening length L: {L:.3f} nm")
print(f"Potential scale V0: {V0:.4f} eV; V0/E: {V0/E_kin:.3f}")
print(f"kF L: {kFL:.3f}; 1+4 kF^2 L^2: {1 + 4*kFL**2:.2f}")
for part in (0.0, 0.25, 0.5, 1.0):
    print(f"Born tau at k = {part:.2f} kF: {1e12/rate(part*kF):.4g} ps")
print(f"Born rate at kF: {rate(kF):.3e} s^-1")
print(f"Born mobility across lines: {mu_born:.4g} cm2/Vs")
print(f"Same mobility: {mu_born*1e-4:.4g} m2/Vs")
print(f"Partial-wave mobility, repulsive: {mu_rep:.4g} cm2/Vs")
print(f"Partial-wave mobility, attractive: {mu_att:.4g} cm2/Vs")
print(f"Relative shift with coarser radial step: {wave_shift:.1e}")
print(f"Nonlinear parabolic-band screening, repulsive: {mu_nl_rep:.4g} cm2/Vs")
print(f"Nonlinear parabolic-band screening, attractive: {mu_nl_att:.4g} cm2/Vs")
print(f"Tenfold charge, partial-wave/Born rate at kF: {strong_ratio:.4f}")
print(f"Lindhard/Thomas-Fermi rate at kF: {lindhard_ratio:.3f}")
print(f"Rate factor from Bloch overlap at kF: {overlap_ratio:.3f}")
print(f"Temperature: {T:.0f} K; kT: {kT:.4f} eV")
print(f"Mean tau, {T:.0f} K / 0 K (fixed mass): {temp_ratio:.3f}")
print(f"L, {T:.0f} K / 0 K (fixed mass): {L_ratio:.3f}")
print(f"Deformation potential: {a_c:.1f} eV; Burgers: {burgers:.2f} nm")
print(f"Poisson ratio: {poisson:.2f}")
print(f"Edge strain/charge rate at kF: {strain_ratio:.3f}")
print(f"Even charge spacing, 2pi/d: {2*pi/spacing:.3f} nm^-1")
print(f"Largest momentum transfer 2kF: {2*kF:.3f} nm^-1")
print(f"Charge on lines per volume: {line_charges:.2e} cm^-3")
print(f"Extra/line rate, random charges: {random_ratio:.3f}")
print(f"Ionized-donor mobility (Born, no overlap): {mu_donor:.4g} cm2/Vs")
print(f"Line/donor rate at kF: {rate(kF)/donor_rate:.4f}")
print("all good")
```

It prints:

```
Exponent of tau from partial waves: 1.4999
Largest weak-charge deviation from formula: 2.7e-04
Classical cross section/(L (V0/E)^2): 1.2337
Electron density: 2.0e+18 cm^-3
Dislocation density: 1.0e+10 cm^-2
Charge spacing on line: 2.50 nm
Relative permittivity: 15.0
Band-edge mass: 0.023 m_e; gap: 0.35 eV
Fermi wavevector: 0.3898 nm^-1
Fermi energy above band edge: 0.1695 eV
Mass at Fermi level: 0.0453 m_e
hbar^2 kF^2/(2 m_F): 0.1278 eV
Fermi velocity: 9.965e+05 m/s
Screening length L: 5.943 nm
Potential scale V0: 0.0768 eV; V0/E: 0.601
kF L: 2.317; 1+4 kF^2 L^2: 22.46
Born tau at k = 0.00 kF: 0.03813 ps
Born tau at k = 0.25 kF: 0.1366 ps
Born tau at k = 0.50 kF: 0.6125 ps
Born tau at k = 1.00 kF: 4.06 ps
Born rate at kF: 2.463e+11 s^-1
Born mobility across lines: 1.177e+05 cm2/Vs
Same mobility: 11.77 m2/Vs
Partial-wave mobility, repulsive: 1.002e+05 cm2/Vs
Partial-wave mobility, attractive: 1.872e+05 cm2/Vs
Relative shift with coarser radial step: 4.2e-07
Nonlinear parabolic-band screening, repulsive: 8.704e+04 cm2/Vs
Nonlinear parabolic-band screening, attractive: 1.99e+05 cm2/Vs
Tenfold charge, partial-wave/Born rate at kF: 0.1154
Lindhard/Thomas-Fermi rate at kF: 1.026
Rate factor from Bloch overlap at kF: 0.735
Temperature: 300 K; kT: 0.0259 eV
Mean tau, 300 K / 0 K (fixed mass): 1.238
L, 300 K / 0 K (fixed mass): 1.021
Deformation potential: 5.0 eV; Burgers: 0.43 nm
Poisson ratio: 0.35
Edge strain/charge rate at kF: 0.409
Even charge spacing, 2pi/d: 2.513 nm^-1
Largest momentum transfer 2kF: 0.780 nm^-1
Charge on lines per volume: 4.00e+16 cm^-3
Extra/line rate, random charges: 0.309
Ionized-donor mobility (Born, no overlap): 1.02e+04 cm2/Vs
Line/donor rate at kF: 0.0647
all good
```
